\section*{Strong-rung expansion of the two-leg spin ladder}

\subsection*{1. Premises and conventions}

Spins $\tfrac12$ sit on the rungs $n=1,\dots,N$ of a ladder with legs $a=1,2$. The ring is periodic along the legs, $N$ is even and $N\ge 6$. The spin operators $\mathbf S_{n,a}$ are dimensionless, and
\begin{equation}
H=J_r\sum_n \mathbf S_{n,1}\cdot\mathbf S_{n,2}
+J\sum_{n}\sum_{a=1,2}\mathbf S_{n,a}\cdot\mathbf S_{n+1,a}
-h\sum_{n,a}S^z_{n,a}.
\end{equation}

\begin{itemize}
\item Both couplings are antiferromagnetic: $J_r>0$, $J>0$. The expansion parameter is $x=J/J_r$, with $x<1$.
\item The field enters as an energy, $h=g\mu_BB\ge 0$, with one isotropic $g$ for all spins.
\item The rung spacing is 1, so the leg wavenumber $k$ is dimensionless.
\item The temperature is zero.
\end{itemize}

Sections 2 to 5 take $h=0$ and work to order $J^2$. Sections 6 and 7 take $h$ near $J_r$ and work to order $J$. Section 8 needs no expansion.

\subsection*{2. One rung}

On one rung, $\mathbf S_1\cdot\mathbf S_2$ equals $-\tfrac34$ in the singlet $|s\rangle$ and $+\tfrac14$ in the three triplets. A triplet therefore costs $J_r$.

Define the sum and the difference
\begin{equation}
\mathbf S=\mathbf S_1+\mathbf S_2,\qquad \mathbf D=\mathbf S_1-\mathbf S_2 .
\end{equation}
The singlet has no total spin, so $S^\alpha|s\rangle=0$ and $S_2^\alpha|s\rangle=-S_1^\alpha|s\rangle$. Define the triplet states by
\begin{equation}
|t_\alpha\rangle=D^\alpha|s\rangle=2S_1^\alpha|s\rangle,\qquad \alpha=x,y,z .
\end{equation}
They are orthonormal. Indeed, $S_1^\alpha S_1^\beta=\tfrac14\delta_{\alpha\beta}+\tfrac i2\epsilon_{\alpha\beta\gamma}S_1^\gamma$, and $\langle s|S_1^\gamma|s\rangle=0$, because the two spins have equal means in the singlet and these means add to zero.

Next apply $D^\alpha$ again. Operators on different legs commute, so
\begin{align}
D^\alpha|t_\beta\rangle
&=2S_1^\alpha S_1^\beta|s\rangle-2S_1^\beta S_2^\alpha|s\rangle\nonumber\\
&=2\left(S_1^\alpha S_1^\beta+S_1^\beta S_1^\alpha\right)|s\rangle
=\delta_{\alpha\beta}|s\rangle .
\end{align}
Since $\mathbf D$ is a vector operator, $[S^\alpha,D^\beta]=i\epsilon_{\alpha\beta\gamma}D^\gamma$, and
\begin{equation}
S^\alpha|t_\beta\rangle=[S^\alpha,D^\beta]|s\rangle=i\epsilon_{\alpha\beta\gamma}|t_\gamma\rangle .
\end{equation}
Thus $\mathbf D$ exchanges singlet and triplet, while $\mathbf S$ acts within the triplet as a spin 1.

\subsection*{3. Two neighbouring rungs}

Let primes mark the right-hand rung. The leg coupling of the pair, in units of $J$, is
\begin{equation}
v=\mathbf S_1\cdot\mathbf S_1'+\mathbf S_2\cdot\mathbf S_2'
=\tfrac12\left(\mathbf S\cdot\mathbf S'+\mathbf D\cdot\mathbf D'\right),
\end{equation}
because the cross terms $\mathbf S\cdot\mathbf D'$ and $\mathbf D\cdot\mathbf S'$ cancel. The rules of Section 2 give
\begin{align}
v|ss\rangle&=\tfrac12\sum_\alpha|t_\alpha t_\alpha\rangle,\\
v|t_\beta s\rangle&=\tfrac12|s\,t_\beta\rangle,\qquad
v|s\,t_\beta\rangle=\tfrac12|t_\beta s\rangle,\\
v|t_\beta t_\gamma\rangle&=\tfrac12\delta_{\beta\gamma}|ss\rangle
+\tfrac12\,\mathbf S\cdot\mathbf S'|t_\beta t_\gamma\rangle .
\end{align}
In words: $v$ creates a pair, moves a triplet, removes a pair, or couples two triplets as two spins 1. Each term changes the number of triplets by $0$ or $\pm2$.

Write $H=H_0+V$ with $V=J\sum_n v_{n,n+1}$. A state with $N_t$ triplets has the unperturbed energy $-\tfrac34NJ_r+N_tJ_r$. Let $P$ project on one such level of energy $E$, and let $Q=1-P$. Degenerate perturbation theory to second order gives
\begin{equation}
H_{\rm eff}=E\,P+PVP+PVQ\,\frac{1}{E-H_0}\,QVP .
\end{equation}

\subsection*{4. Ground-state energy}

The level $N_t=0$ holds one state, all rungs in $|s\rangle$. Pair creation leaves this level, so the first-order term vanishes.

In second order, each of the $N$ bonds creates a pair. The squared norm of $v|ss\rangle$ is $3\times\tfrac14=\tfrac34$, and $E-H_0=-2J_r$. Pairs on different bonds are orthogonal, so the contributions add:
\begin{equation}
\frac{E_0}{N}=-\frac34J_r+\frac34\,\frac{J^2}{-2J_r}
=-\frac34J_r-\frac{3J^2}{8J_r}.
\end{equation}

\subsection*{5. One triplet: dispersion and gap}

Let $|n\rangle$ have $|t_\beta\rangle$ on rung $n$ and singlets elsewhere. Total spin is conserved, so $\beta$ is fixed and is dropped from the label.

\textbf{First order.} The two bonds at rung $n$ move the triplet:
\begin{equation}
PVP|n\rangle=\tfrac J2\left(|n+1\rangle+|n-1\rangle\right).
\end{equation}

\textbf{Second order, intermediate states.} The bonds at rung $n$ stay within the level. Each of the other $N-2$ bonds creates a pair, which leads to three triplets and $E-H_0=-2J_r$. The second action of $V$ must remove two triplets on neighbouring rungs. There are two ways.

(i) The created pair is removed again. This gives the energy $-(N-2)\,3J^2/(8J_r)$. The ground state has $N$ such terms. Measured from the ground state, the triplet gains
\begin{equation}
+2\cdot\frac{3J^2}{8J_r}=\frac{3J^2}{4J_r},
\end{equation}
since it blocks two bonds.

(ii) The pair sits on rungs $n+1,n+2$, and the original triplet is removed together with its neighbour on $n+1$. The factor $\delta_{\beta\gamma}$ in the removal rule selects the pair component with polarisation $\beta$, so $|t_\beta\rangle$ remains on $n+2$. The amplitude is
\begin{equation}
T_2=\frac{J^2}{-2J_r}\cdot\frac12\cdot\frac12=-\frac{J^2}{8J_r}.
\end{equation}
The mirror process leads to $n-2$ with the same amplitude.

\textbf{Fourier transform.} On $|k\rangle=N^{-1/2}\sum_n e^{ikn}|n\rangle$, equal amplitudes $T_d$ to $n\pm d$ have the eigenvalue $2T_d\cos(dk)$. Adding the rung cost $J_r$ gives
\begin{equation}
\omega(k)=J_r+J\cos k+\frac{3J^2}{4J_r}-\frac{J^2}{4J_r}\cos 2k ,
\end{equation}
or
\begin{equation}
\omega(k)=J_r\left[1+x\cos k+\frac{x^2}{4}\left(3-\cos 2k\right)\right].
\end{equation}
The dependence on $N$ has cancelled.

\textbf{Gap.} The derivative of this second-order expression is
\begin{equation}
\frac{d\omega}{dk}=-J_r\,x\sin k\,(1-x\cos k).
\end{equation}
For $0<x<1$ the bracket is positive, so $\omega$ falls from $k=0$ to $k=\pi$. The minimum lies at $k=\pi$:
\begin{equation}
\Delta_s=\omega(\pi)=J_r\left(1-x+\frac{x^2}{2}\right)=J_r-J+\frac{J^2}{2J_r}.
\end{equation}
At $k=0$ the sign of the linear term is reversed, so the bandwidth to this order is $\omega(0)-\omega(\pi)=2J$.

\subsection*{6. Field near $J_r$: projection on two rung states}

The field commutes with the rest of $H$ and shifts a state by $-h$ times its total $S^z$. Let $|t_+\rangle$ be the triplet with $S^z=+1$, in which both spins point up. The rung energies are
\begin{equation}
E_s=-\tfrac34J_r,\quad E_{+}=\tfrac14J_r-h,\quad
E_{0}=\tfrac14J_r,\quad E_{-}=\tfrac14J_r+h .
\end{equation}
At $h=J_r$ the states $|s\rangle$ and $|t_+\rangle$ are degenerate; the other two lie higher by $J_r$ and $2J_r$. Take $h=J_r$ in the unperturbed part and let $|h-J_r|$ be of order $J$. First-order degenerate perturbation theory is then the projection of $H$ on $|s\rangle$ and $|t_+\rangle$ of every rung.

Introduce a pseudospin $\tfrac12$ per rung, $\boldsymbol\tau_n$, with $\tau^z=+\tfrac12$ for $|t_+\rangle$ and $\tau^z=-\tfrac12$ for $|s\rangle$. The projected elements of $v$ are:

\begin{itemize}
\item $\langle s\,t_+|v|t_+s\rangle=\tfrac12$, from the hopping rule;
\item $\langle t_+t_+|v|t_+t_+\rangle=\tfrac12$, from two parallel leg bonds of $\tfrac14$ each;
\item $\langle ss|v|ss\rangle=\langle t_+s|v|t_+s\rangle=\langle s\,t_+|v|s\,t_+\rangle=0$;
\item all others vanish, because $S^z$ is conserved.
\end{itemize}

The operator with these elements is
\begin{equation}
v\to\tau^x\tau'^x+\tau^y\tau'^y
+\tfrac12\left(\tau^z+\tfrac12\right)\left(\tau'^z+\tfrac12\right).
\end{equation}
Expanding the product gives $\tfrac12\tau^z\tau'^z+\tfrac14(\tau^z+\tau'^z)+\tfrac18$. Each rung belongs to two bonds, so the linear terms sum to $\tfrac J2\tau^z_n$ per rung. The rung energies contribute $(J_r-h)(\tau^z_n+\tfrac12)-\tfrac34J_r$. Together,
\begin{equation}
H_{\rm eff}=J\sum_n\left[\tau^x_n\tau^x_{n+1}+\tau^y_n\tau^y_{n+1}
+\tfrac12\tau^z_n\tau^z_{n+1}\right]-b\sum_n\tau^z_n+N C,
\end{equation}
\begin{equation}
b=h-J_r-\tfrac J2,\qquad C=\tfrac J8+\tfrac12(J_r-h)-\tfrac34J_r .
\end{equation}
This is an XXZ chain with exchange $J$ and anisotropy $\Delta=\tfrac12$ in the effective field $b$. The magnetisation per rung is $m=\langle\tau^z\rangle+\tfrac12$.

\subsection*{7. Edges of the partly magnetised range}

\textbf{Sufficient condition for saturation.} Drop the constant $NC$ and distribute the field over the bonds, half of $b$ to each end of each bond. One bond then has the eigenvalues
\begin{equation}
\frac J8-\frac b2,\qquad \frac J8+\frac b2,\qquad
-\frac J8+\frac J2,\qquad -\frac J8-\frac J2 ,
\end{equation}
the first two for both pseudospins up and both down. The first is lowest for $b\ge\tfrac32J$. The state with all pseudospins up then minimises every bond term at once, so it is a ground state of the chain.

\textbf{Necessary condition.} Turn one pseudospin down. The field costs $b$, two bonds change from $+\tfrac J8$ to $-\tfrac J8$, and the hopping amplitude $\tfrac J2$ adds $J\cos k$:
\begin{equation}
\varepsilon(k)=b-\tfrac J2+J\cos k,\qquad \varepsilon(\pi)=b-\tfrac32J .
\end{equation}
For $b<\tfrac32J$ this is negative at $k=\pi$, and the saturated state is not the ground state.

Reversal of all $\tau^z$ together with $b\to-b$ leaves the chain unchanged, so the lower edge is $b=-\tfrac32J$. In terms of the applied field,
\begin{equation}
h_{1}=J_r+\tfrac J2-\tfrac32J=J_r-J,\qquad
h_{2}=J_r+\tfrac J2+\tfrac32J=J_r+2J .
\end{equation}
Within the projected model all rungs are singlets below $h_1$, all are $|t_+\rangle$ above $h_2$, and the ladder is partly magnetised in between. The midpoint $h=J_r+\tfrac J2$ has $b=0$. There a ground state invariant under pseudospin reversal has $\langle\tau^z\rangle=0$ and hence $m=\tfrac12$.

\textbf{Link with the gap.} The branch $S^z=+1$ has the energy $\omega(k)-h$. It reaches zero first at $k=\pi$, for $h=\Delta_s$. To first order in $J$ this is $h_1$; to second order the softening field is higher by $J^2/(2J_r)$.

\subsection*{8. The upper edge without expansion}

For the full ladder, $h_2$ has no higher corrections. Each spin has one rung bond and two leg bonds. At $h=J_r+2J$, split the field on each spin into $J_r$ for the rung bond and $J$ for each leg bond. A bond of strength $K$ then reads
\begin{equation}
K\,\mathbf S\cdot\mathbf S'-K(S^z+S'^z),
\end{equation}
with energy $\tfrac K4-K=-\tfrac34K$ for both spins up, $-\tfrac34K$ for the singlet, and higher values for the other two states. The polarised state minimises every bond, so it is a ground state at $h=J_r+2J$. A further increase of $h$ lowers it at least as much as any other state, so it remains one.

Conversely, put one rung singlet into the polarised state. By the hopping rule $v|t_+s\rangle=\tfrac12|s\,t_+\rangle$ it moves without leaving this set of states. Its energy is $h-J_r-J+J\cos k$, where $-J$ is the loss of two leg bonds of energy $\tfrac J2$. At $k=\pi$ this equals $h-J_r-2J$, which is negative below $h_2$. Hence $h_2=J_r+2J$ for all $J_r,J>0$.

\subsection*{9. Numerical illustration}

As a model ladder for (C$_5$H$_{12}$N)$_2$CuBr$_4$, take the assumed couplings $J_r/k_B=13$ K and $J/k_B=3.3$ K, and the assumed value $g=2$. The results are those of the model. The expansion parameter is $x=0.254$.

\textbf{Zero field, second order.} The energy per rung is
\begin{equation}
\frac{E_0}{Nk_B}=-10.1\ \mathrm{K}.
\end{equation}
The triplet energies, divided by $k_B$, are 16.7 K at $k=0$, 13.8 K at $k=\pi/2$ and 10.1 K at $k=\pi$. The last value is the gap; as an energy it is 0.872 meV.

\textbf{In a field.} With $B=h/(g\mu_B)$, the projected chain gives the lower edge
\begin{equation}
B_1=\frac{J_r-J}{g\mu_B}=7.22\ \mathrm{T}
\end{equation}
and the midpoint 10.9 T. The second-order gap closes at
\begin{equation}
\frac{\Delta_s}{g\mu_B}=7.53\ \mathrm{T},
\end{equation}
which is 0.312 T above $B_1$. The model ladder saturates at
\begin{equation}
B_2=\frac{J_r+2J}{g\mu_B}=14.6\ \mathrm{T}.
\end{equation}